# When a diatomic molecule has an infrared Q branch: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Q branch in the electric-dipole vibrational band of a diatomic molecule.
Result under test: with the dipole along the axis n and J.n = Omega,
  S_Q = Omega^2 (2J+1)/(J(J+1)),  S_R = ((J+1)^2-Omega^2)/(J+1),
  S_P = (J^2-Omega^2)/J,          S_P + S_Q + S_R = 2J+1.
J: total angular momentum of the lower level (hbar = 1); M: its space-fixed
projection; Omega: its projection on the axis; N = J - S, S: electron spin;
Lambda: axial orbital projection; A: spin-orbit constant; B: rotational
constant. F1 and F2 are the lower and upper spin components of a 2Pi state.
Energies are in cm^-1. Strengths are dimensionless: 3 sum_M |<n_z>|^2.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.linalg import block_diag

nodes, node_weights = np.polynomial.legendre.leggauss(24)   # nodes = cos(theta)


def angular_matrices(j):
    m = j - np.arange(int(round(2*j + 1)))
    raising = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1)
    return np.diag(m), raising


@lru_cache(maxsize=None)
def rotation_functions(j):
    """d^j(theta) = exp(-i theta J_y) at all quadrature nodes."""
    _, raising = angular_matrices(j)
    values, vectors = np.linalg.eigh((raising - raising.T)/2j_unit)
    phases = np.exp(-1j*np.outer(np.arccos(nodes), values))
    return np.einsum('ak,nk,bk->nab', vectors, phases, vectors.conj()).real


j_unit = 1j
# The generator is J_y = (J_+ - J_-)/(2i).
two_i = 2*j_unit


@lru_cache(maxsize=None)
def rotor_functions(j):
    """Rotor functions d^j built from the generator J_y."""
    _, raising = angular_matrices(j)
    values, vectors = np.linalg.eigh((raising - raising.T)/two_i)
    phases = np.exp(-1j*np.outer(np.arccos(nodes), values))
    return np.einsum('ak,nk,bk->nab', vectors, phases, vectors.conj()).real


def axis_block(j_up, j_low, omega, angular_function=nodes):
    """Quadrature matrix <j_up M omega| f(cos theta) |j_low M omega>."""
    upper, lower = rotor_functions(j_up), rotor_functions(j_low)
    block = np.zeros((upper.shape[1], lower.shape[1]))
    norm = np.sqrt((2*j_up + 1)*(2*j_low + 1))/2
    col_up, col_low = int(round(j_up - omega)), int(round(j_low - omega))
    smallest = min(j_up, j_low)
    for m in np.arange(-smallest, smallest + 0.5):
        a, b = int(round(j_up - m)), int(round(j_low - m))
        block[a, b] = norm*np.sum(node_weights*angular_function
                                  * upper[:, a, col_up]*lower[:, b, col_low])
    return block


def strength_formula(j_up, j, omega):
    if j_up == j:
        return 0.0 if j == 0 else omega**2*(2*j + 1)/(j*(j + 1))
    if j_up == j + 1:
        return ((j + 1)**2 - omega**2)/(j + 1)
    if j_up == j - 1:
        return (j**2 - omega**2)/j
    return 0.0


# Strengths, selection rule, diagonal elements and signs from quadrature
for omega in (0, 0.5, 1, 1.5, 2, -1.5):
    for step in range(5):
        j = abs(omega) + step
        for change in (-2, -1, 0, 1, 2):
            if j + change >= abs(omega):
                direct = 3*np.sum(axis_block(j + change, j, omega)**2)
                assert abs(direct - strength_formula(j + change, j, omega)) < 1e-10
        if j > 0:
            m = j - np.arange(int(2*j + 1))
            diagonal = np.diag(axis_block(j, j, omega))
            assert np.allclose(diagonal, m*omega/(j*(j + 1)), atol=1e-11)
        assert np.allclose(axis_block(j + 1, j, omega),
                           axis_block(j + 1, j, -omega), atol=1e-11)

# Double-commutator identity, with J = L + S, L = S = 1 and V = S
z1, p1 = angular_matrices(1)
cart1 = [(p1 + p1.T)/2, (p1 - p1.T)/two_i, z1]
vec = [np.kron(np.eye(3), c) for c in cart1]
total = [np.kron(c, np.eye(3)) + v for c, v in zip(cart1, vec)]
total_sq = sum(t @ t for t in total)
dot = sum(t @ v for t, v in zip(total, vec))
for t, v in zip(total, vec):
    inner = total_sq @ v - v @ total_sq
    left = total_sq @ inner - inner @ total_sq
    right = 2*(total_sq @ v + v @ total_sq) - 4*t @ dot
    assert np.allclose(left, right, atol=1e-11)


def pi_levels(j, b_rot, a_so):
    """Energies and (Omega=1/2, Omega=3/2) amplitudes of a 2Pi state."""
    x = j + 0.5
    coupling = -b_rot*np.sqrt(x*x - 1)
    matrix = np.array([[-a_so/2 + b_rot*x*x, coupling],
                       [coupling, a_so/2 + b_rot*(x*x - 2)]])
    energies, vectors = np.linalg.eigh(matrix)
    count = 1 if j == 0.5 else 2       # Omega = 3/2 needs J >= 3/2
    return energies[:count], vectors[:, :count]


def mixed_strength(j_up, c_up, j, c_low):
    roots = [np.sqrt(max(strength_formula(j_up, j, om), 0.0))
             for om in (0.5, 1.5)]
    return float(np.sum(c_up*c_low*np.array(roots))**2)


# Independent 2Pi calculation in the |N, Lambda=1, M_N>|spin> basis
sz, sp = angular_matrices(0.5)


def spin_dot(vz, vp):
    return np.kron(vz, sz) + 0.5*(np.kron(vp, sp.T) + np.kron(vp.T, sp))


def uncoupled_pi_model(b_rot, a_so, n_max=8):
    n_values = list(range(1, n_max + 1))
    n_z_axis = np.block([[axis_block(a, b, 1) if abs(a - b) < 2 else
                          np.zeros((2*a + 1, 2*b + 1)) for b in n_values]
                         for a in n_values])
    nz = block_diag(*[angular_matrices(n)[0] for n in n_values])
    np_raise = block_diag(*[angular_matrices(n)[1] for n in n_values])
    n_sq = np.diag(np.concatenate([np.full(2*n + 1, n*(n + 1.0))
                                   for n in n_values]))
    axis_plus = -(np_raise @ n_z_axis - n_z_axis @ np_raise)
    one = np.eye(len(nz))
    ham = (b_rot*np.kron(n_sq - one, np.eye(2))
           + a_so*spin_dot(n_z_axis, axis_plus))
    j_sq = (np.kron(n_sq + 0.75*one, np.eye(2)) + 2*spin_dot(nz, np_raise))
    j_z = np.diag(np.kron(nz, np.eye(2)) + np.kron(one, sz))
    keep = np.where(abs(j_z - 0.5) < 1e-9)[0]
    pick = np.ix_(keep, keep)
    ham, j_sq = ham[pick], j_sq[pick]
    axis = np.kron(n_z_axis, np.eye(2))[pick]
    _, states = np.linalg.eigh(ham + 1000*j_sq)   # orders by J, then energy
    energy = np.diag(states.T @ ham @ states)
    j_found = np.sqrt(np.diag(states.T @ j_sq @ states) + 0.25) - 0.5
    return energy, j_found, states.T @ axis @ states


B_low, B_up, A_so, temperature = 1.70, 1.68, 120.0, 300.0
for a_test in (A_so, 10.0):
    energy, j_found, axis = uncoupled_pi_model(B_low, a_test)
    for j in np.arange(0.5, 7.0):
        low_index = np.where(abs(j_found - j) < 1e-6)[0]
        e_low, c_low = pi_levels(j, B_low, a_test)
        assert np.allclose(energy[low_index], e_low, atol=1e-7)
        m = np.arange(-j, j + 0.5)
        for j_up in (j, j + 1):
            up_index = np.where(abs(j_found - j_up) < 1e-6)[0]
            _, c_up = pi_levels(j_up, B_low, a_test)
            if j_up == j:
                m_sum = np.sum(m**2)/0.25
            else:
                m_sum = np.sum((j + 1)**2 - m**2)/((j + 1)**2 - 0.25)
            for i, a in enumerate(low_index):
                for k, b in enumerate(up_index):
                    direct = 3*m_sum*axis[b, a]**2
                    derived = mixed_strength(j_up, c_up[:, k], j, c_low[:, i])
                    assert abs(direct - derived) < 1e-7

# 2Sigma: a Delta J = 0 line exists, but only with Delta N = +1 or -1
n_low, n_up, j_sigma = 2, 3, 2.5
ns_low = 2*spin_dot(*angular_matrices(n_low))
ns_up = 2*spin_dot(*angular_matrices(n_up))
proj_low = (ns_low + (n_low + 1)*np.eye(len(ns_low)))/(2*n_low + 1)
proj_up = (n_up*np.eye(len(ns_up)) - ns_up)/(2*n_up + 1)
cross = np.kron(axis_block(n_up, n_low, 0), np.eye(2))
sigma_strength = 3*np.trace(proj_up @ cross @ proj_low @ cross.T)
assert abs(sigma_strength - strength_formula(j_sigma, j_sigma, 0.5)) < 1e-10
assert np.max(abs(axis_block(n_low, n_low, 0))) < 1e-12
sigma_offset = B_up*n_up*(n_up + 1) - B_low*n_low*(n_low + 1)

# Electric quadrupole: Omega = 0 does not forbid Delta J = 0
legendre2 = (3*nodes**2 - 1)/2
quadrupole_q = 5*np.sum(axis_block(2, 2, 0, legendre2)**2)
assert abs(quadrupole_q - 2*3*5/(3*7)) < 1e-10

# Thermal band of the 2Pi model, all spin components and branches included
kT = constants.k*temperature/(constants.h*constants.c*100)
ground = pi_levels(0.5, B_low, A_so)[0][0]
lines = []                        # offset, weighted strength, is_Q, component
ladder_total, ladder_q = np.zeros(2), np.zeros(2)
for j in np.arange(0.5, 61.0):
    e_low, c_low = pi_levels(j, B_low, A_so)
    for i in range(len(e_low)):
        population = np.exp(-(e_low[i] - ground)/kT)
        ladder_total[i] += population*(2*j + 1)
        closure = 0.0
        for j_up in (j - 1, j, j + 1):
            if j_up < 0.5:
                continue
            e_up, c_up = pi_levels(j_up, B_up, A_so)
            for k in range(len(e_up)):
                s = mixed_strength(j_up, c_up[:, k], j, c_low[:, i])
                closure += s
                is_q = j_up == j and i == k
                lines.append((e_up[k] - e_low[i], population*s, is_q))
                if is_q:
                    ladder_q[i] += population*s
                    mean = np.dot([0.5, 1.5], c_low[:, i]**2)
                    simple = mean**2*(2*j + 1)/(j*(j + 1))
                    if j <= 30.5:
                        # small difference in mixing because B_up != B_low
                        assert abs(s/simple - 1) < 0.01
        assert abs(closure - (2*j + 1)) < 1e-9

fwhm = 1.0
grid = np.linspace(-60, 60, 6001)


def profile(sticks):
    result = np.zeros_like(grid)
    for offset, weight in sticks:
        result += weight*np.exp(-4*np.log(2)*((grid - offset)/fwhm)**2)
    return result


full = profile([(p, s) for p, s, _ in lines])
non_q = profile([(p, s) for p, s, is_q in lines if not is_q])
centre = abs(grid) < 2
q_peak = np.max(full[centre])
q_position = grid[centre][np.argmax(full[centre])]
q_relative = q_peak/np.max(non_q)
assert np.max(non_q[centre]) < 0.01*q_peak
assert q_relative > 0.2

zero_sticks = []
for j in range(61):
    for j_up in (j - 1, j, j + 1):
        if j_up >= 0:
            s = 3*np.sum(axis_block(j_up, j, 0)**2) if j < 8 else \
                strength_formula(j_up, j, 0)
            zero_sticks.append((B_up*j_up*(j_up + 1) - B_low*j*(j + 1),
                                s*np.exp(-B_low*j*(j + 1)/kT)))
zero_profile = profile(zero_sticks)
zero_relative = np.max(zero_profile[abs(grid) < 0.5])/np.max(zero_profile)
assert zero_relative < 1e-6


def pure_fraction(omega):
    js = np.arange(omega, 61.0)
    pop = np.exp(-B_low*js*(js + 1)/kT)
    q = np.array([strength_formula(j, j, omega) for j in js])
    return np.sum(pop*q)/np.sum(pop*(2*js + 1))


print(f"Model: B''={B_low:.2f}, B'={B_up:.2f}, A={A_so:.1f} cm^-1")
print(f"Temperature {temperature:.0f} K; kT = {kT:.2f} cm^-1")
print("Pure-Omega strengths (dimensionless):")
for omega, j in ((0.5, 0.5), (0.5, 1.5), (1.5, 1.5), (1.5, 2.5)):
    p, q, r = [strength_formula(j + d, j, omega) for d in (-1, 0, 1)]
    print(f" Omega={omega:.1f} J={j:.1f}: P={p:.4f} Q={q:.4f} R={r:.4f}"
          f" sum={p+q+r:.4f} Q share={100*q/(2*j+1):.2f} %")
print("Q strengths, pure Omega and mixed 2Pi (dimensionless):")
for j in (1.5, 2.5, 5.5, 10.5, 20.5):
    _, c_low = pi_levels(j, B_low, A_so)
    _, c_up = pi_levels(j, B_up, A_so)
    s = [mixed_strength(j, c_up[:, i], j, c_low[:, i]) for i in (0, 1)]
    print(f" J={j:4.1f}: pure 1/2={strength_formula(j,j,0.5):.4f}"
          f" F1={s[0]:.4f}; pure 3/2={strength_formula(j,j,1.5):.4f}"
          f" F2={s[1]:.4f}")
print("Mean Omega in the lower vibrational level (dimensionless):")
for j in (1.5, 10.5, 20.5):
    means = np.array([0.5, 1.5]) @ pi_levels(j, B_low, A_so)[1]**2
    print(f" J={j:4.1f}: F1={means[0]:.4f}, F2={means[1]:.4f}")
print("Mixed Q-line offsets from the band origin:")
for j in (1.5, 5.5, 10.5):
    offsets = pi_levels(j, B_up, A_so)[0] - pi_levels(j, B_low, A_so)[0]
    print(f" J={j:4.1f}: F1={offsets[0]:.3f}, F2={offsets[1]:.3f} cm^-1")
print("Q part of total thermally weighted strength:")
print(f" pure Omega=1/2: {100*pure_fraction(0.5):.2f} %")
print(f" pure Omega=3/2: {100*pure_fraction(1.5):.2f} %")
print(f" mixed F1: {100*ladder_q[0]/ladder_total[0]:.2f} %")
print(f" mixed F2: {100*ladder_q[1]/ladder_total[1]:.2f} %")
print(f" both components: {100*ladder_q.sum()/ladder_total.sum():.2f} %")
print(f"Gaussian full width at half maximum: {fwhm:.1f} cm^-1")
print(f"Central Q peak offset: {q_position:.2f} cm^-1")
print(f"Q peak / highest P or R peak: {q_relative:.3f} (dimensionless)")
print(f"Omega=0 centre / highest peak: {zero_relative:.1e} (dimensionless)")
print(f"2Sigma N=2 to 3, J=5/2 to 5/2: strength {sigma_strength:.4f}")
print(f" its offset from the band origin: {sigma_offset:.2f} cm^-1")
print(f"Quadrupole Q strength, Omega=0, J=2: {quadrupole_q:.4f}")
print("no test failed")
```

Output of this version:

```
  File "check.py", line 29
    values, vectors = np.linalg.eigh((raising - raising.T)/2j_unit)
                                                            ^
SyntaxError: invalid imaginary literal
```

The author's reading of the failure: The first program never ran. An abandoned duplicate of the rotor-function routine had been left in it, and that routine contained `2j_unit`, which Python cannot read as a number or a name. The duplicate and its helper constant are deleted, and the divisor 2i is now written as one valid constant; the physics, tested quantities and tolerances are unchanged.

Diff:

```diff
@@ -15,4 +15,5 @@
 
 nodes, node_weights = np.polynomial.legendre.leggauss(24)   # nodes = cos(theta)
+two_i = 2j                                # J_y = (J_+ - J_-)/(2i)
 
 
@@ -24,20 +25,6 @@
 
 @lru_cache(maxsize=None)
-def rotation_functions(j):
+def rotor_functions(j):
     """d^j(theta) = exp(-i theta J_y) at all quadrature nodes."""
-    _, raising = angular_matrices(j)
-    values, vectors = np.linalg.eigh((raising - raising.T)/2j_unit)
-    phases = np.exp(-1j*np.outer(np.arccos(nodes), values))
-    return np.einsum('ak,nk,bk->nab', vectors, phases, vectors.conj()).real
-
-
-j_unit = 1j
-# The generator is J_y = (J_+ - J_-)/(2i).
-two_i = 2*j_unit
-
-
-@lru_cache(maxsize=None)
-def rotor_functions(j):
-    """Rotor functions d^j built from the generator J_y."""
     _, raising = angular_matrices(j)
     values, vectors = np.linalg.eigh((raising - raising.T)/two_i)
@@ -130,12 +117,12 @@
                          for a in n_values])
     nz = block_diag(*[angular_matrices(n)[0] for n in n_values])
-    np_raise = block_diag(*[angular_matrices(n)[1] for n in n_values])
+    n_raise = block_diag(*[angular_matrices(n)[1] for n in n_values])
     n_sq = np.diag(np.concatenate([np.full(2*n + 1, n*(n + 1.0))
                                    for n in n_values]))
-    axis_plus = -(np_raise @ n_z_axis - n_z_axis @ np_raise)
+    axis_plus = -(n_raise @ n_z_axis - n_z_axis @ n_raise)
     one = np.eye(len(nz))
     ham = (b_rot*np.kron(n_sq - one, np.eye(2))
            + a_so*spin_dot(n_z_axis, axis_plus))
-    j_sq = (np.kron(n_sq + 0.75*one, np.eye(2)) + 2*spin_dot(nz, np_raise))
+    j_sq = np.kron(n_sq + 0.75*one, np.eye(2)) + 2*spin_dot(nz, n_raise)
     j_z = np.diag(np.kron(nz, np.eye(2)) + np.kron(one, sz))
     keep = np.where(abs(j_z - 0.5) < 1e-9)[0]
@@ -190,5 +177,5 @@
 kT = constants.k*temperature/(constants.h*constants.c*100)
 ground = pi_levels(0.5, B_low, A_so)[0][0]
-lines = []                        # offset, weighted strength, is_Q, component
+lines = []                        # offset, weighted strength, is_Q
 ladder_total, ladder_q = np.zeros(2), np.zeros(2)
 for j in np.arange(0.5, 61.0):
```

The mended program passes:

```
Model: B''=1.70, B'=1.68, A=120.0 cm^-1
Temperature 300 K; kT = 208.51 cm^-1
Pure-Omega strengths (dimensionless):
 Omega=0.5 J=0.5: P=0.0000 Q=0.6667 R=1.3333 sum=2.0000 Q share=33.33 %
 Omega=0.5 J=1.5: P=1.3333 Q=0.2667 R=2.4000 sum=4.0000 Q share=6.67 %
 Omega=1.5 J=1.5: P=0.0000 Q=2.4000 R=1.6000 sum=4.0000 Q share=60.00 %
 Omega=1.5 J=2.5: P=1.6000 Q=1.5429 R=2.8571 sum=6.0000 Q share=25.71 %
Q strengths, pure Omega and mixed 2Pi (dimensionless):
 J= 1.5: pure 1/2=0.2667 F1=0.2673; pure 3/2=2.4000 F2=2.3980
 J= 2.5: pure 1/2=0.1714 F1=0.1726; pure 3/2=1.5429 F2=1.5394
 J= 5.5: pure 1/2=0.0839 F1=0.0863; pure 3/2=0.7552 F2=0.7480
 J=10.5: pure 1/2=0.0455 F1=0.0499; pure 3/2=0.4099 F2=0.3972
 J=20.5: pure 1/2=0.0238 F1=0.0313; pure 3/2=0.2144 F2=0.1941
Mean Omega in the lower vibrational level (dimensionless):
 J= 1.5: F1=0.5006, F2=1.4994
 J=10.5: F1=0.5237, F2=1.4763
 J=20.5: F1=0.5735, F2=1.4265
Mixed Q-line offsets from the band origin:
 J= 1.5: F1=-0.078, F2=-0.042 cm^-1
 J= 5.5: F1=-0.700, F2=-0.700 cm^-1
 J=10.5: F1=-2.353, F2=-2.447 cm^-1
Q part of total thermally weighted strength:
 pure Omega=1/2: 1.25 %
 pure Omega=3/2: 6.54 %
 mixed F1: 1.26 %
 mixed F2: 6.55 %
 both components: 3.13 %
Gaussian full width at half maximum: 1.0 cm^-1
Central Q peak offset: -0.18 cm^-1
Q peak / highest P or R peak: 0.737 (dimensionless)
Omega=0 centre / highest peak: 2.0e-11 (dimensionless)
2Sigma N=2 to 3, J=5/2 to 5/2: strength 0.1714
 its offset from the band origin: 9.96 cm^-1
Quadrupole Q strength, Omega=0, J=2: 1.4286
no test failed
```
